\section{Threshold gain and mirror loss of a Fabry--Perot diode laser}

A diode laser with two end mirrors sustains a steady optical field when one round trip returns the field unchanged in amplitude and in phase. The amplitude part of this condition fixes the threshold gain,
\begin{equation}
\Gamma g_{\mathrm{th}}=\alpha_i+\alpha_m,\qquad
\alpha_m=\frac{1}{2L}\ln\frac{1}{R_1R_2},
\label{eq:result}
\end{equation}
and the same condition at zero gain fixes the photon lifetime,
\begin{equation}
\frac{1}{\tau_p}=v_g(\alpha_i+\alpha_m).
\label{eq:lifetime}
\end{equation}
Both are derived below and then evaluated for an InGaAs/GaAs pump laser.

\subsection{Premises and conventions}

\begin{itemize}
\item The cavity extends from facet 1 at $z=0$ to facet 2 at $z=L$. It carries one transverse guided mode, travelling in both directions.
\item Fields vary as $e^{-i\omega t}$. The amplitude $A$ is scaled so that $|A|^2$ is the power carried by the wave.
\item The coefficients $g$ and $\alpha_i$ refer to power. An amplitude therefore changes with half of each coefficient.
\item The material gain $g$ is stimulated emission minus absorption by the same band-to-band transition in the active layer, so $g=0$ means transparency. The confinement factor $\Gamma$ is defined as the modal gain divided by $g$.
\item The internal loss $\alpha_i$ collects all other absorption and scattering of the mode. It is uniform along the cavity, and so is $g$ unless stated otherwise.
\item Facet $j$ reflects the mode into itself with amplitude coefficient $r_j=\sqrt{R_j}\,e^{i\phi_j}$, seen from inside, with $0<R_j<1$. Here $R_j$ is the power reflectance.
\item The two travelling waves are coupled at the facets alone. Spontaneous emission into the mode and light injected from outside are left out.
\item Over the frequencies considered, $r_j$ and $\alpha_i$ are constant and the propagation constant $\beta(\omega)$ is linear, with slope $d\beta/d\omega=1/v_g$. The group index is $n_g=c/v_g$.
\end{itemize}

\subsection{One round trip}

With the net modal gain
\begin{equation}
\gamma=\Gamma g-\alpha_i ,
\label{eq:net}
\end{equation}
the wave travelling towards facet 2 obeys
\begin{equation}
\frac{dA_+}{dz}=\left(i\beta+\frac{\gamma}{2}\right)A_+ .
\label{eq:prop}
\end{equation}
Its solution over the full length is
\begin{equation}
A_+(L)=A_+(0)\,e^{i\beta L+\gamma L/2}.
\end{equation}
Facet 2 multiplies the amplitude by $r_2$. The return path has the same length, phase constant and net gain, so it contributes the same exponential again. Facet 1 then multiplies by $r_1$. The complete round-trip factor is
\begin{equation}
G=r_1r_2\,e^{2i\beta L+\gamma L}.
\label{eq:roundtrip}
\end{equation}

In a steady state the returning amplitude must equal the starting amplitude, $GA_+(0)=A_+(0)$. A nonzero field therefore requires
\begin{equation}
G=1 .
\label{eq:self}
\end{equation}
This is one complex equation, hence two real ones.

\subsection{Phase condition and mode spacing}

The phase of $G$ must be a whole multiple of $2\pi$:
\begin{equation}
2\beta L+\phi_1+\phi_2=2\pi m,\qquad m\ \text{an integer}.
\label{eq:phase}
\end{equation}
Neighbouring modes differ by one in $m$, so their propagation constants differ by $\Delta\beta=\pi/L$. With $\Delta\beta=2\pi\Delta\nu/v_g$ the frequency spacing is
\begin{equation}
\Delta\nu=\frac{v_g}{2L}.
\label{eq:spacing}
\end{equation}
For the vacuum wavelength $\lambda=c/\nu$, the magnitude of the change is $\lambda^2\Delta\nu/c$ to first order in $\Delta\nu/\nu$. This gives
\begin{equation}
\Delta\lambda=\frac{\lambda^2}{2n_gL}.
\label{eq:dlambda}
\end{equation}

\subsection{Amplitude condition and threshold gain}

The modulus of $G$ must equal one:
\begin{equation}
\sqrt{R_1R_2}\,e^{\gamma L}=1 .
\label{eq:modulus}
\end{equation}
Taking the logarithm and dividing by $L$ gives
\begin{equation}
\gamma=\frac{1}{L}\ln\frac{1}{\sqrt{R_1R_2}}
=\frac{1}{2L}\ln\frac{1}{R_1R_2}\equiv\alpha_m .
\label{eq:mirror}
\end{equation}
The factor 2 in the denominator comes from the square root, which converts power reflectances into amplitude reflectances. Inserting $\gamma=\Gamma g-\alpha_i$ yields the threshold condition in Eq.~\eqref{eq:result}.

The left side of Eq.~\eqref{eq:modulus} increases with $g$. For $g<g_{\mathrm{th}}$ the field shrinks on every round trip, and for $g>g_{\mathrm{th}}$ it grows. Steady lasing thus requires $g=g_{\mathrm{th}}$ at any output power, as long as $\Gamma$, $\alpha_i$ and the reflectances keep their values.

If the gain depends on position, the exponent $\gamma L$ in Eq.~\eqref{eq:roundtrip} becomes the integral of $\Gamma g(z)-\alpha_i$ over the cavity length. The same steps then give
\begin{equation}
\frac{\Gamma}{L}\int_0^L g(z)\,dz=\alpha_i+\alpha_m .
\label{eq:mean}
\end{equation}
The threshold condition fixes the length average of the gain, whatever its profile.

\subsection{What the mirror loss means for the power}

The mirrors act at two points, while $\alpha_m$ is a loss per unit length. A power balance connects the two descriptions. For uniform gain at threshold, $\gamma=\alpha_m$, and the travelling powers are
\begin{equation}
P_+(z)=P_+(0)\,e^{\alpha_m z},\qquad
P_-(z)=\frac{P_+(0)}{R_1}\,e^{-\alpha_m z}.
\label{eq:powers}
\end{equation}
The prefactor of $P_-$ follows from reflection at facet 1, $P_+(0)=R_1P_-(0)$. The wave $P_-$ grows towards $z=0$, its direction of travel. Differentiation gives
\begin{equation}
\frac{d}{dz}(P_+-P_-)=\alpha_m(P_++P_-).
\end{equation}
Integrate from 0 to $L$ and use $P_-(L)=R_2P_+(L)$ together with $P_+(0)=R_1P_-(0)$:
\begin{equation}
(1-R_2)P_+(L)+(1-R_1)P_-(0)=\alpha_m\int_0^L(P_++P_-)\,dz .
\label{eq:balance}
\end{equation}
If the mirrors themselves absorb and scatter nothing, the left side is the total output power $P_{\mathrm{out}}$. The coefficient $\alpha_m$ is therefore the uniform loss that would remove the same power from the circulating light as the two mirrors let out.

Two useful ratios follow. Net stimulated emission supplies the power $\Gamma g_{\mathrm{th}}\int_0^L(P_++P_-)\,dz$, so the fraction of it that leaves through the mirrors is
\begin{equation}
\eta_m=\frac{\alpha_m}{\alpha_i+\alpha_m}.
\label{eq:eta}
\end{equation}
The outputs at the two facets are $P_1=(1-R_1)P_-(0)$ and $P_2=(1-R_2)P_+(L)$. From Eq.~\eqref{eq:powers}, $P_-(0)=P_+(0)/R_1$. Equation~\eqref{eq:modulus} with $\gamma=\alpha_m$ gives $P_+(L)=P_+(0)/\sqrt{R_1R_2}$. Hence
\begin{equation}
\frac{P_1}{P_2}=\frac{(1-R_1)\sqrt{R_2}}{(1-R_2)\sqrt{R_1}} .
\label{eq:ratio}
\end{equation}

\subsection{Photon lifetime}

Now set $g=0$ and keep $v_g$, $\alpha_i$ and the reflectances unchanged. The field can no longer be steady, but it can keep its shape while it decays. Such a mode satisfies $G=1$ at a complex frequency. Let $\omega_m$ be the real frequency that obeys Eq.~\eqref{eq:phase}, and write
\begin{equation}
\beta(\omega)=\beta(\omega_m)+\frac{\omega-\omega_m}{v_g}.
\label{eq:linear}
\end{equation}
By the phase condition, $r_1r_2e^{2i\beta(\omega_m)L}=\sqrt{R_1R_2}$, and by the definition of $\alpha_m$ this equals $e^{-\alpha_mL}$. With $\gamma=-\alpha_i$, the condition $G=1$ becomes
\begin{equation}
\exp\!\left[\frac{2i(\omega-\omega_m)L}{v_g}-(\alpha_i+\alpha_m)L\right]=1 .
\label{eq:complex}
\end{equation}
The exponent must be a multiple of $2\pi i$. The nonzero multiples shift the real part of the frequency to the other modes. For mode $m$ itself the exponent vanishes, so
\begin{equation}
\omega=\omega_m-\frac{i}{2}v_g(\alpha_i+\alpha_m).
\label{eq:omega}
\end{equation}
The stored energy is quadratic in the field and varies as
\begin{equation}
\left|e^{-i\omega t}\right|^2=e^{-v_g(\alpha_i+\alpha_m)t}.
\end{equation}
Defining $\tau_p$ as the time in which this energy falls by a factor $e$ gives Eq.~\eqref{eq:lifetime}. Comparison with the threshold condition also gives $v_g\Gamma g_{\mathrm{th}}=1/\tau_p$: at threshold, the modal gain rate equals the photon loss rate of the cavity at transparency.

The decaying mode has the same power profile as the lasing mode. From Eqs.~\eqref{eq:linear} and~\eqref{eq:omega}, the imaginary part of $\beta$ is $-(\alpha_i+\alpha_m)/2$. The power of the forward wave therefore varies along $z$ as
\begin{equation}
e^{(\alpha_i+\alpha_m)z}\,e^{-\alpha_iz}=e^{\alpha_mz},
\end{equation}
in agreement with Eq.~\eqref{eq:powers}. Over one round-trip time $T=2L/v_g$ the energy changes by the factor
\begin{equation}
e^{-T/\tau_p}=R_1R_2\,e^{-2\alpha_iL},
\label{eq:survival}
\end{equation}
which is the product of both reflections and two passes through the internal loss. The derivation nowhere requires $\tau_p$ to exceed $T$.

\subsection{Reflectance of a cleaved facet}

For an uncoated facet, treat the mode as a plane wave at normal incidence from a nonmagnetic medium of real index $n$ into air of index 1. Let the incident electric field be 1, the reflected field $r$ and the transmitted field $t$. The tangential electric and magnetic fields are continuous. The magnetic field of each wave is proportional to index times electric field, with opposite sign for the reflected wave. Thus
\begin{equation}
1+r=t,\qquad n(1-r)=t .
\end{equation}
Eliminating $t$ gives $1+r=n-nr$, hence
\begin{equation}
r=\frac{n-1}{n+1},\qquad R=\left(\frac{n-1}{n+1}\right)^2 .
\label{eq:fresnel}
\end{equation}
With two such facets, $R_1=R_2=R$ and the mirror loss reduces to $\alpha_m=(1/L)\ln(1/R)$. For a coated facet, the reflectance of the facet with its coating takes the place of Eq.~\eqref{eq:fresnel}.

\subsection{Numerical illustration: a coated InGaAs/GaAs pump laser}

The laser emits at a vacuum wavelength of 980 nm from a cavity of length 4 mm. The front facet (facet 1) reflects 2\,\% and the rear facet (facet 2) 95\,\% of the power. The coatings are taken as free of absorption and scattering. The remaining inputs are assumed parameters of a model device: internal loss $\alpha_i=$ 1 cm$^{-1}$, confinement factor $\Gamma=$ 0.01, group index $n_g=$ 3.7, and modal index $n=$ 3.4 for the uncoated comparison.

\textbf{Mirror loss.} The product of the reflectances is $R_1R_2=$ 0.0190, and its inverse has the natural logarithm 3.96. Dividing by $2L=$ 0.8 cm gives
\begin{equation}
\alpha_m=4.95\ \mathrm{cm}^{-1}.
\end{equation}

\textbf{Threshold gain.} The required modal gain is $\alpha_i+\alpha_m=$ 5.95 cm$^{-1}$. Division by $\Gamma$ gives the material gain
\begin{equation}
g_{\mathrm{th}}=595\ \mathrm{cm}^{-1}.
\end{equation}

\textbf{Photon lifetime.} The group velocity is $v_g=$ 81.0 $\mu$m/ps, and Eq.~\eqref{eq:lifetime} gives
\begin{equation}
\tau_p=20.7\ \mathrm{ps}.
\end{equation}
This is shorter than the round-trip time $T=$ 98.7 ps. By Eq.~\eqref{eq:survival}, 0.854\,\% of the energy remains after one round trip at transparency.

\textbf{Output.} Equation~\eqref{eq:eta} gives $\eta_m=$ 0.832. Of the light that leaves the cavity, Eq.~\eqref{eq:ratio} assigns 99.3\,\% to the front facet. The longitudinal modes are $\Delta\lambda=$ 32.4 pm apart.

\textbf{Uncoated comparison.} With the assumed modal index, Eq.~\eqref{eq:fresnel} gives $R=$ 0.298. Two such facets on the same cavity have a mirror loss of 3.03 cm$^{-1}$. The coated pair has the larger mirror loss, because its product $R_1R_2$ is smaller than $R^2$. In this model the coatings therefore raise the threshold gain, and they direct the output to the front facet, whereas equal facets would share it equally.